**Peak and step in the Kohn–Sham potential of a stretched two-electron bond**

The program inverts the singlet density \(n\) of two electrons shared by atoms A and B, a distance \(R\) apart, with ionization energies \(I_A=\alpha^2/2\ge I_B=\beta^2/2\). At large \(R\) the potential \(v_s\) is raised by \(I_A-I_B\) around A, and a peak between the atoms tends to \(v_s=I_A\). The interacting problem is solved in a one-dimensional model with \(\mathrm{sech}^2\) wells and repulsion of strength \(U\). The program asserts the step, the large-\(R\) peak height, the positions of the peak and the density minimum, and the recovery of the density by a forward Kohn–Sham solution. For like atoms it asserts that the two leading natural orbitals reproduce the midpoint potential within stated tolerances, and that the peak nearly vanishes at \(R=10\) and 14 bohr when only the first is kept. Further assertions cover the Heitler–London midpoint value, the end of the plateau for a sum of atomic densities, and the three-dimensional identity at one off-axis point between Coulomb atoms. The output shows a step of 0.4000 hartree at all three distances, while the peak top falls from 0.7937 hartree at 8 bohr to 0.7209 at 16 bohr, towards the limit 0.7200. For like atoms at \(R=10\) bohr, the excess of the peak over its limit is unchanged on a finer grid and smaller for a weaker repulsion.

## Numerical check

```python
"""
Exact Kohn-Sham potential of a stretched two-electron bond.

Result under test (hartree atomic units): atoms A (left) and B (right) hold one
electron each, with ionization energies I_A = alpha^2/2 >= I_B = beta^2/2.
As the separation R grows, the potential v_s obtained from the singlet density n,
    v_s = eps + (sqrt n)''/(2 sqrt n),   eps = E(2 electrons) - E(1 electron),
is raised by I_A - I_B around A and has a peak between the atoms whose top
tends to v_s = I_A.  v_Hxc is v_s minus the external potential.

Model: wells -lam(lam+1)/2 sech^2(x), with one-electron ground energy -lam^2/2,
and repulsion U sech^2(x1-x2).  The two-electron problem is solved in a sine
basis inside hard walls; the Heitler-London form is only the starting guess.
"""
import numpy as np
import mpmath as mp


def well(lam, x):
    return -0.5 * lam * (lam + 1) / np.cosh(x) ** 2


class Bond:
    """Interacting two-electron ground state and its inverted potential."""

    def __init__(self, alpha, beta, R, L, U=3.0, h=0.25):
        self.alpha, self.beta, self.R, self.L, self.h = alpha, beta, R, L, h
        intervals = int(round(2 * L / h))
        self.x = x = -L + h * np.arange(1, intervals)
        self.k = k = np.pi * np.arange(1, intervals) / (2 * L)
        self.to_coef = (2 / intervals) * np.sin(np.outer(k, x + L))
        kinetic = np.sin(np.outer(x + L, k)) @ (0.5 * k[:, None] ** 2 * self.to_coef)
        self.kinetic = 0.5 * (kinetic + kinetic.T)
        one_body = self.kinetic + np.diag(self.external(x))
        self.E1 = np.linalg.eigvalsh(one_body)[0]
        W = U / np.cosh(x[:, None] - x[None, :]) ** 2

        def apply_h(P):
            # P is a symmetric matrix: the singlet wavefunction on the grid
            Y = one_body @ P
            return Y + Y.T + W * P

        a = np.cosh(x + R / 2) ** (-alpha)
        b = np.cosh(x - R / 2) ** (-beta)
        P = np.outer(a, b) + np.outer(b, a)
        P /= np.linalg.norm(P)
        # Chebyshev filter: damps all states between the two energy edges
        low = -(alpha ** 2 + beta ** 2) / 2 + 0.2
        high = (np.pi / h) ** 2 + U
        centre, half = (high + low) / 2, (high - low) / 2
        for _ in range(2):
            previous, current = P, (apply_h(P) - centre * P) / half
            for _ in range(350):
                following = 2 * (apply_h(current) - centre * current) / half - previous
                previous, current = current, following
            P = current / np.linalg.norm(current)
        HP = apply_h(P)
        self.E2 = np.sum(P * HP)
        assert np.linalg.norm(HP - self.E2 * P) < 1e-9
        self.psi = P / h
        self.eps = self.E2 - self.E1

    def external(self, x):
        return well(self.alpha, x + self.R / 2) + well(self.beta, x - self.R / 2)

    def derivatives(self, values, points):
        """Function and first two derivatives at arbitrary points."""
        phase = np.outer(np.atleast_1d(points) + self.L, self.k)
        c = self.to_coef @ values
        return (np.sin(phase) @ c, (np.cos(phase) * self.k) @ c,
                -(np.sin(phase) * self.k ** 2) @ c)

    def invert(self, points, psi=None, eps=None):
        """Density and Kohn-Sham potential of a two-electron wavefunction."""
        psi = self.psi if psi is None else psi
        eps = self.eps if eps is None else eps
        p0, p1, p2 = self.derivatives(psi, points)
        n = 2 * self.h * np.sum(p0 ** 2, axis=1)
        n1 = 4 * self.h * np.sum(p0 * p1, axis=1)
        n2 = 4 * self.h * np.sum(p1 ** 2 + p0 * p2, axis=1)
        return n, eps + n2 / (4 * n) - n1 ** 2 / (8 * n ** 2)

    def hxc_at_nuclei(self):
        sites = np.array([-self.R / 2, self.R / 2])
        return self.invert(sites)[1] - self.external(sites)

    def midpoint_from_natural_orbitals(self):
        c, orbitals = np.linalg.eigh(self.psi * self.h)
        top = np.argsort(-np.abs(c))[:2]
        f0, f1, f2 = self.derivatives(orbitals[:, top], 0.0)
        g = int(np.argmax(np.abs(f0[0])))
        u = 1 - g
        occ = 2 * c[top] ** 2
        single = self.eps + f2[0, g] / (2 * f0[0, g])
        extra = occ[u] / occ[g] * f1[0, u] ** 2 / (2 * f0[0, g] ** 2)
        return occ[g], occ[u], single, single + extra


# ---------- unlike atoms: step, peak and far value ----------
alpha, beta = 1.2, 0.8
I_A, I_B = alpha ** 2 / 2, beta ** 2 / 2
print(f"unlike pair: alpha = {alpha}, beta = {beta} (1/bohr), U = 3 hartree")
print(f"I_A = {I_A:.4f}, I_B = {I_B:.4f}, I_A - I_B = {I_A - I_B:.4f} hartree")
bonds, step_error, peak_error = {}, {}, {}
for R, L in ((8, 12.0), (12, 15.0), (16, 17.0)):
    bonds[R] = Bond(alpha, beta, R, L)
    hxc_A, hxc_B = bonds[R].hxc_at_nuclei()
    between = np.linspace(-R / 2 + 1, R / 2 - 1, 4001)
    top = bonds[R].invert(between)[1].max()
    step_error[R] = abs(hxc_A - hxc_B - (I_A - I_B))
    peak_error[R] = abs(top - I_A)
    print(f"R = {R} bohr: v_Hxc at A = {hxc_A:.5f}, at B = {hxc_B:.5f} hartree")
    print(f"  step = {hxc_A - hxc_B:.5f} hartree, error = {step_error[R]:.1e} hartree")
    print(f"  peak top v_s = {top:.4f} hartree (limit I_A = {I_A:.4f})")
assert step_error[12] < 2e-3 and step_error[16] < 2e-3
assert step_error[12] < step_error[8]
assert peak_error[16] < peak_error[12] < peak_error[8]
assert peak_error[16] < 0.003

R = 12
bond = bonds[R]
hxc_A, hxc_B = bond.hxc_at_nuclei()
assert abs(bond.E2 + I_A + I_B) < 1e-3
assert abs(bond.eps + I_B) < 1e-3
fine = np.linspace(-4, 4, 4001)
n_fine, v_fine = bond.invert(fine)
x_peak, v_peak = fine[np.argmax(v_fine)], v_fine.max()
x_min = fine[np.argmin(n_fine)]


def tail_amplitude(lam):
    norm2 = mp.gamma(lam + 0.5) / (mp.sqrt(mp.pi) * mp.gamma(lam))
    return float(mp.sqrt(norm2) * 2 ** lam)


log_ratio = np.log(tail_amplitude(alpha) / tail_amplitude(beta))
x_cross = ((beta - alpha) * R / 2 + log_ratio) / (alpha + beta)
shift = np.log(alpha / beta) / (2 * (alpha + beta))
assert abs(v_peak - I_A) < 0.01
assert abs(x_peak - (x_cross - shift)) < 0.02
assert abs(x_min - (x_cross + shift)) < 0.02
v_far = bond.invert(np.array([R / 2 + 5]))[1][0]
assert abs(v_far) < 2e-3
n_grid, v_grid = bond.invert(bond.x)
left_charge = bond.h * n_grid[bond.x < x_min].sum()
assert abs(left_charge - 1) < 0.01

# forward solution of the Kohn-Sham equation in the inverted potential
levels, states = np.linalg.eigh(bond.kinetic + np.diag(v_grid))
density_error = np.max(np.abs(2 * states[:, 0] ** 2 / bond.h - n_grid))
assert abs(levels[0] - bond.eps) < 1e-4 and density_error < 1e-3

print("R = 12 bohr in detail, interacting calculation:")
print(f"  E(2) = {bond.E2:.6f}, E(1) = {bond.E1:.6f}, eps = {bond.eps:.6f} hartree")
print(f"  peak above plateau at A = {v_peak - hxc_A:.4f} hartree (limit {I_B:.4f})")
print(f"  equal-density point x_c (formula) = {x_cross:.4f} bohr")
print(f"  peak position = {x_peak:.3f} bohr (formula {x_cross - shift:.3f})")
print(f"  density minimum = {x_min:.3f} bohr (formula {x_cross + shift:.3f})")
print(f"  v_s at 5 bohr beyond B = {v_far:.5f} hartree")
print(f"  electrons left of density minimum = {left_charge:.5f}")
print(f"  forward Kohn-Sham level = {levels[0]:.6f} hartree")
print(f"  largest forward density error = {density_error:.1e} 1/bohr")

# ---------- like atoms: midbond peak and natural occupations ----------
I_like = 0.5
origin = np.array([0.0])
print(f"like pair: alpha = beta = 1 (1/bohr), I = {I_like:.4f} hartree")
likes, v_middle = {}, {}
for R_like, L, tolerance in ((6, 11.0, 0.05), (10, 13.0, 0.01), (14, 17.0, 0.01)):
    like = likes[R_like] = Bond(1.0, 1.0, R_like, L)
    pts = np.linspace(-1, 1, 1001) if R_like < 8 else np.linspace(-2, 2, 2001)
    v_like = like.invert(pts)[1]
    v_mid = v_middle[R_like] = like.invert(origin)[1][0]
    occ_g, occ_u, v_single, v_two = like.midpoint_from_natural_orbitals()
    assert abs(pts[np.argmax(v_like)]) < 0.01
    assert abs(v_two - v_mid) < tolerance
    if R_like >= 10:
        assert abs(v_single) < 0.02
    print(f"R = {R_like} bohr: n_g = {occ_g:.5f}, n_u = {occ_u:.5f}")
    print(f"  midpoint v_s: inverted = {v_mid:.4f}, from g and u = {v_two:.4f} hartree")
    print(f"  midpoint v_s with g alone = {v_single:.4f} hartree")
deviation = {r: abs(v - I_like) for r, v in v_middle.items()}
assert deviation[14] < deviation[10] < deviation[6]
assert deviation[14] < 0.003

# finite-distance excess at R = 10: finer grid, then weaker repulsion
v_refined = Bond(1.0, 1.0, 10, 13.0, h=0.2).invert(origin)[1][0]
v_weaker = Bond(1.0, 1.0, 10, 13.0, U=1.0).invert(origin)[1][0]
assert abs(v_refined - v_middle[10]) < 1e-4
assert v_weaker < v_middle[10]
print(f"R = 10 bohr, grid 0.20 instead of 0.25 bohr: midpoint v_s = {v_refined:.4f} hartree")
print(f"R = 10 bohr, U = 1 instead of 3 hartree: midpoint v_s = {v_weaker:.4f} hartree")

# Heitler-London wavefunction inverted by the same route
like = likes[10]
a = np.cosh(like.x + 5) ** -1 / np.sqrt(2)
b = np.cosh(like.x - 5) ** -1 / np.sqrt(2)
overlap = like.h * np.sum(a * b)
psi_hl = (np.outer(a, b) + np.outer(b, a)) / np.sqrt(2 * (1 + overlap ** 2))
v_hl = like.invert(origin, psi_hl, -I_like)[1][0]
hl_formula = I_like * (1 - overlap) / (1 + overlap)
assert abs(v_hl - hl_formula) < 0.005
print(f"Heitler-London density, R = 10 bohr: overlap S = {overlap:.6f}")
print(f"  midpoint v_s = {v_hl:.5f} hartree (formula {hl_formula:.5f})")

# ---------- end of the plateau, for the density n_A + n_B ----------
mp.mp.dps = 50


def root_density(x):
    total = mp.mpf(0)
    for lam, centre in ((mp.mpf("1.2"), -6), (mp.mpf("0.8"), 6)):
        norm2 = mp.gamma(lam + 0.5) / (mp.sqrt(mp.pi) * mp.gamma(lam))
        total += norm2 * mp.sech(x - centre) ** (2 * lam)
    return mp.sqrt(total)


def v_sum(x):
    x = mp.mpf(x)
    return float(mp.diff(root_density, x, 2) / (2 * root_density(x))) - I_B


x_out = -((alpha + beta) * R / 2 + log_ratio) / (alpha - beta)
v_out = (I_A - I_B) / 2 + (alpha - beta) ** 2 / 8
v_plateau, v_end, v_beyond = v_sum(-16), v_sum(x_out), v_sum(-60)
assert abs(v_plateau - (I_A - I_B)) < 1e-3
assert abs(v_end - v_out) < 1e-5
assert abs(v_beyond) < 1e-5
print("density n_A + n_B, unlike pair, R = 12 bohr, behind A:")
print(f"  v_s at x = -16 bohr: {v_plateau:.5f} hartree")
print(f"  v_s at x_out = {x_out:.3f} bohr: {v_end:.5f} hartree (formula {v_out:.5f})")
print(f"  v_s at x = -60 bohr: {v_beyond:.5f} hartree")

# ---------- three-dimensional identity with Coulomb atoms ----------


def coulomb_check(ZA, ZB, distance, point):
    """(Laplacian sqrt n)/(2 sqrt n): by differentiation and by the identity."""
    charges = (mp.mpf(ZA), mp.mpf(ZB))
    centres = (-mp.mpf(distance) / 2, mp.mpf(distance) / 2)

    def radius(r, i):
        return mp.sqrt(r[0] ** 2 + r[1] ** 2 + (r[2] - centres[i]) ** 2)

    def orbital(r, i):
        Z = charges[i]
        return mp.sqrt(Z ** 3 / mp.pi) * mp.exp(-Z * radius(r, i))

    def root(*r):
        return mp.sqrt(orbital(r, 0) ** 2 + orbital(r, 1) ** 2)

    r = tuple(mp.mpf(c) for c in point)
    laplacian = sum(mp.diff(root, r, d) for d in ((2, 0, 0), (0, 2, 0), (0, 0, 2)))
    direct = laplacian / (2 * root(*r))
    weight = [orbital(r, i) ** 2 / root(*r) ** 2 for i in (0, 1)]
    slope = [[-charges[i] * (r[j] - (centres[i] if j == 2 else 0)) / radius(r, i)
              for j in range(3)] for i in (0, 1)]
    formula = sum(weight[i] * (charges[i] ** 2 / 2 - charges[i] / radius(r, i))
                  for i in (0, 1))
    formula += weight[0] * weight[1] / 2 * sum(
        (slope[0][j] - slope[1][j]) ** 2 for j in range(3))
    return float(direct), float(formula)


direct, formula = coulomb_check("1.2", "0.8", 6, ("0.3", "0.4", "-0.7"))
assert abs(direct - formula) < 1e-10
print("3D Coulomb atoms, Z = 1.2 and 0.8, R = 6 bohr, point (0.3, 0.4, -0.7) bohr:")
print(f"  v_s - eps: differentiated = {direct:.8f}, identity = {formula:.8f} hartree")
R3 = 10
middle = coulomb_check(1, 1, R3, (0, 0, 0))[0]
hxc_middle = middle - 0.5 + 4 / R3
assert abs(hxc_middle - (0.5 + 2 / R3)) < 1e-10
print(f"3D unit charges, R = {R3} bohr: midpoint v_s = {middle - 0.5:.5f} hartree")
print(f"  midpoint v_Hxc = {hxc_middle:.5f} hartree (formula {0.5 + 2 / R3:.5f})")

print("verified")
```

Output:

```
unlike pair: alpha = 1.2, beta = 0.8 (1/bohr), U = 3 hartree
I_A = 0.7200, I_B = 0.3200, I_A - I_B = 0.4000 hartree
R = 8 bohr: v_Hxc at A = 0.40004, at B = 0.00001 hartree
  step = 0.40004 hartree, error = 3.7e-05 hartree
  peak top v_s = 0.7937 hartree (limit I_A = 0.7200)
R = 12 bohr: v_Hxc at A = 0.40000, at B = 0.00000 hartree
  step = 0.40000 hartree, error = 6.5e-07 hartree
  peak top v_s = 0.7291 hartree (limit I_A = 0.7200)
R = 16 bohr: v_Hxc at A = 0.40000, at B = 0.00000 hartree
  step = 0.40000 hartree, error = 5.9e-07 hartree
  peak top v_s = 0.7209 hartree (limit I_A = 0.7200)
R = 12 bohr in detail, interacting calculation:
  E(2) = -1.039999, E(1) = -0.720000, eps = -0.319999 hartree
  peak above plateau at A = 0.3291 hartree (limit 0.3200)
  equal-density point x_c (formula) = -0.9989 bohr
  peak position = -1.096 bohr (formula -1.100)
  density minimum = -0.898 bohr (formula -0.898)
  v_s at 5 bohr beyond B = -0.00013 hartree
  electrons left of density minimum = 1.00001
  forward Kohn-Sham level = -0.319999 hartree
  largest forward density error = 3.8e-10 1/bohr
like pair: alpha = beta = 1 (1/bohr), I = 0.5000 hartree
R = 6 bohr: n_g = 1.03325, n_u = 0.96636
  midpoint v_s: inverted = 0.6908, from g and u = 0.7104 hartree
  midpoint v_s with g alone = 0.0743 hartree
R = 10 bohr: n_g = 1.00132, n_u = 0.99868
  midpoint v_s: inverted = 0.5143, from g and u = 0.5148 hartree
  midpoint v_s with g alone = 0.0034 hartree
R = 14 bohr: n_g = 1.00004, n_u = 0.99996
  midpoint v_s: inverted = 0.5006, from g and u = 0.5006 hartree
  midpoint v_s with g alone = 0.0001 hartree
R = 10 bohr, grid 0.20 instead of 0.25 bohr: midpoint v_s = 0.5143 hartree
R = 10 bohr, U = 1 instead of 3 hartree: midpoint v_s = 0.5039 hartree
Heitler-London density, R = 10 bohr: overlap S = 0.000908
  midpoint v_s = 0.49887 hartree (formula 0.49909)
density n_A + n_B, unlike pair, R = 12 bohr, behind A:
  v_s at x = -16 bohr: 0.40000 hartree
  v_s at x_out = -31.005 bohr: 0.22000 hartree (formula 0.22000)
  v_s at x = -60 bohr: 0.00000 hartree
3D Coulomb atoms, Z = 1.2 and 0.8, R = 6 bohr, point (0.3, 0.4, -0.7) bohr:
  v_s - eps: differentiated = 0.47387582, identity = 0.47387582 hartree
3D unit charges, R = 10 bohr: midpoint v_s = 0.30000 hartree
  midpoint v_Hxc = 0.70000 hartree (formula 0.70000)
verified
```
